# Neiman's kinetic isotope method and the precursor-product crossing rule

**Conventions.** A closed, well-mixed reactor of constant volume holds a precursor A and an intermediate B. Brackets denote amounts per reactor volume. The specific labels $\alpha$ and $\beta$ are the fractions of A and B molecules that carry a carbon label. B forms at the total rate $w>0$ and is consumed by all paths together at the total rate $v$, both per reactor volume. Labelled and unlabelled molecules react with equal rate constants, each A that reacts to B gives one B, and the label stays in the molecule. Throughout, $[\mathrm B]>0$, and all functions of time are smooth.

## Problem 1. The label equation

A is the sole precursor of B. Derive the equation for $d\beta/dt$ and show how $w$ and $v$ follow separately.

**Solution.** The balance of all B molecules is

$$\frac{d[\mathrm B]}{dt}=w-v .$$

A fraction $\alpha$ of the molecules formed and a fraction $\beta$ of those consumed are labelled, so

$$\frac{d(\beta[\mathrm B])}{dt}=\alpha w-\beta v .$$

The product rule turns the left side into $[\mathrm B]\,d\beta/dt+\beta(w-v)$. The terms in $\beta v$ cancel:

$$\boxed{\frac{d\beta}{dt}=\frac{w}{[\mathrm B]}(\alpha-\beta)}$$

Where $\alpha\neq\beta$, the labels and $[\mathrm B]$ give the formation rate, and the total balance then gives the consumption rate:

$$w=\frac{[\mathrm B]}{\alpha-\beta}\frac{d\beta}{dt},\qquad v=w-\frac{d[\mathrm B]}{dt}.$$

## Problem 2. Unlabelled precursor

Labelled B is added to unlabelled A, and A stays unlabelled.

(a) Find $w$ from $\beta(t)$.

(b) Find $w$ from two samples, 1 and 2, taken a time $\Delta t$ apart, if $w$ and $v$ are constant between them.

**Solution.** (a) With $\alpha=0$ and $\beta>0$, the label equation becomes

$$\boxed{w=-[\mathrm B]\frac{d\ln\beta}{dt}}$$

Formation of unlabelled B dilutes the label. Consumption removes labelled and unlabelled B in the proportion present and leaves $\beta$ unchanged.

(b) The amount changes at the constant rate $g=w-v=([\mathrm B]_2-[\mathrm B]_1)/\Delta t$. For $g\neq0$, division of $d\ln\beta/dt=-w/[\mathrm B]$ by $d[\mathrm B]/dt=g$ gives

$$\frac{d\ln\beta}{d[\mathrm B]}=-\frac{w}{g[\mathrm B]},\qquad \beta=\beta_1\left(\frac{[\mathrm B]}{[\mathrm B]_1}\right)^{-w/g}.$$

Insertion of sample 2 yields

$$w=g\,\frac{\ln(\beta_1/\beta_2)}{\ln([\mathrm B]_2/[\mathrm B]_1)} .$$

In the limit $g\to0$ the label decays as $\beta=\beta_1e^{-wt/[\mathrm B]}$, with $t$ counted from sample 1, and $w=[\mathrm B]\ln(\beta_1/\beta_2)/\Delta t$.

## Problem 3. The crossing rule

Now A is labelled and B is initially present without label. A is the sole precursor of B, while an unlabelled substance replenishes A.

(a) Show that $\alpha$ falls.

(b) Show that $\beta$ has its maximum where it crosses $\alpha$, if the two curves cross.

(c) Find the crossing time when $w/[\mathrm B]=m$ and the corresponding ratio $w_{\mathrm A}/[\mathrm A]=k$ are constant, with $m\neq k$. Here $w_{\mathrm A}$ is the formation rate of A.

**Solution.** (a) A now plays the part that B had in Problem 2:

$$\frac{d\alpha}{dt}=-\frac{w_{\mathrm A}}{[\mathrm A]}\alpha<0\qquad(w_{\mathrm A}>0,\ \alpha>0).$$

Without this replenishment $\alpha$ would be constant, since consumption alone does not change a specific label.

(b) Since $w>0$, the label equation gives $d\beta/dt=0$ precisely where $\beta=\alpha$. Let $\delta=\alpha-\beta$, which is positive at the start. It obeys

$$\frac{d\delta}{dt}=\frac{d\alpha}{dt}-\frac{w}{[\mathrm B]}\delta .$$

At a zero of $\delta$ the slope is $d\alpha/dt<0$. Thus $\delta$ can pass through zero only downwards, and therefore at most once. Before the crossing $\beta<\alpha$ and $\beta$ rises; after it $\beta>\alpha$ and $\beta$ falls. The crossing is the maximum of $\beta$. Its curvature there is

$$\frac{d^2\beta}{dt^2}=\frac{w}{[\mathrm B]}\frac{d\alpha}{dt}<0 .$$

(c) With $\alpha=\alpha_0e^{-kt}$ and $\beta(0)=0$, the label equation has the solution

$$\beta=\frac{\alpha_0m}{m-k}\left(e^{-kt}-e^{-mt}\right).$$

Setting $\beta=\alpha$ gives $me^{-mt}=ke^{-kt}$, which is also the condition $d\beta/dt=0$. Both hold at

$$t^*=\frac{\ln(m/k)}{m-k}.$$

## Problem 4. A second, unlabelled source

Keep the initial conditions of Problem 3, but let a fraction $f$ of B form from A and the fraction $1-f$ from an unlabelled source, with $0<f<1$. Where is the maximum of $\beta$?

**Solution.** The newly formed B has the mean label $f\alpha$, which replaces $\alpha$ in the label equation:

$$\frac{d\beta}{dt}=\frac{w}{[\mathrm B]}(f\alpha-\beta).$$

At a maximum, therefore,

$$\boxed{\beta=f\alpha<\alpha}$$

At a crossing $\beta=\alpha$, the slope is $-(1-f)w\alpha/[\mathrm B]<0$. Since $\beta$ rises at the start and is already falling at the first crossing, it has a maximum before that crossing. If any other source is unlabelled, the ratio $\beta/\alpha$ at the peak is thus the fraction formed through A at that instant, and a peak at the crossing means $f=1$ there.

## Problem 5. Labelled cyclohexene in cyclohexane dehydrogenation on Pt

Carbon-labelled cyclohexene is added to unlabelled cyclohexane over a Pt catalyst. Let A be cyclohexane, B cyclohexene and C benzene, with specific labels $\alpha$, $\beta$ and $\gamma$. The readings are set for this exercise:

| Quantity | Start | End |
|---|---:|---:|
| Time / s | 0 | 100 |
| [B] / (mol m⁻³) | 4.0 | 5.0 |
| $\beta$ | 0.60 | 0.30 |
| [C] / (mol m⁻³) | 0.5 | 3.5 |
| $\gamma$ | 0 | to be found |

The model assumes the following:

- All rates are constant over the interval.
- Cyclohexane stays unlabelled and is the sole precursor of cyclohexene.
- Gaseous and adsorbed cyclohexene share one specific label, and [B] counts both.
- Cyclohexene is consumed only to benzene, without accumulation of further intermediates.
- Benzene is not consumed. Any benzene that does not come from the cyclohexene pool comes from cyclohexane by a route that bypasses this pool.

(a) Find the formation and consumption rates of cyclohexene.

(b) Find the fraction of benzene formed through the cyclohexene pool.

(c) Find when the benzene label peaks, and compare this with the case of cyclohexene as sole precursor.

**Solution.** (a) Cyclohexene accumulates at $g=$ 0.0100 mol m⁻³ s⁻¹. The two-sample formula of Problem 2 gives

$w=$ 0.0311 mol m⁻³ s⁻¹,

and the total balance gives

$v=w-g=$ 0.0211 mol m⁻³ s⁻¹.

The concentration readings of cyclohexene alone give the difference $g$; the label separates it into $w$ and $v$.

(b) Benzene forms at the total rate $r=\Delta[\mathrm C]/\Delta t=$ 0.0300 mol m⁻³ s⁻¹. Cyclohexene supplies $v$ of this, so

$f=v/r=$ 0.702.

The remaining fraction, 0.298, bypasses the cyclohexene pool.

(c) The pair B, C now takes the place of the pair A, B in Problem 4. Label lost from cyclohexene appears in benzene, hence

$$\gamma=\frac{\beta_1[\mathrm B]_1-\beta[\mathrm B]}{[\mathrm C]_1+rt},\qquad \beta=\beta_1\left(\frac{[\mathrm B]}{[\mathrm B]_1}\right)^{-w/g},\qquad [\mathrm B]=[\mathrm B]_1+gt .$$

The peak condition $\gamma=f\beta$, solved numerically, gives $t=$ 63.7 s. At this time $\beta=$ 0.379 and $\gamma=$ 0.266. The benzene label peaks below the cyclohexene label, and at the end of the interval it is still below it, with $\gamma=$ 0.257 against $\beta=$ 0.30.

If cyclohexene were the sole precursor, with the same cyclohexene readings and the same initial benzene, benzene would form at the rate $v$. Replacing $r$ by $v$ in the expression for $\gamma$ and setting $\gamma=\beta$ gives a peak at the crossing, at $t=$ 75.6 s, where both labels equal 0.350.

**Result.** In this model, the decay of the cyclohexene label gives its formation rate, the change in its amount then gives its consumption rate, and the benzene peak at $\gamma/\beta=$ 0.702 reveals the route that bypasses the cyclohexene pool.